# Threading Dislocation Annihilation: Two Routes to the 1/(Kh) Law

Suppose that a relaxed film starts with $5\times10^8$ threading dislocations per cm², and that its density after another micrometre of growth is estimated as $1/(Kh)$, with an annihilation coefficient $K$ of about 60 nm. The estimate is $1.7\times10^9$ cm⁻², more than three times the density at the start, although the process can only remove dislocations. The opposite error is to suppose that each micrometre removes a fixed fraction of the lines. Two films that start with $2\times10^9$ and $5\times10^8$ cm⁻², a ratio of 4:1, would then keep that ratio at every thickness, and a cleaner start would pay in full for ever. For pairwise annihilation with the same $K$, the ratio has fallen to 1.23 after 10 µm. Both errors are avoided by knowing how the density approaches $1/(Kh)$, and how far away it still is.

## The statement and its conventions

Let $\rho(h)$ be the number of threading dislocations that cross unit area of the film surface. The thickness $h$ is counted from a plane above the layer in which the misfit is relaxed, and $\rho(0)=\rho_0$. The result is

$$
\rho(h)=\frac{\rho_0}{1+K\rho_0h},\qquad \rho\to\frac{1}{Kh}\quad\text{when } K\rho_0h\gg1 .
$$

The model behind it is as follows. The dislocations are straight, inclined lines that run up to the surface. All are oriented upward, so that their Burgers vectors can be compared, and these are $+\mathbf b$ or $-\mathbf b$ in equal numbers. When the surface points of two opposite lines come within a distance $r$, they are assumed to join, whatever their directions, and neither continues into the material grown later. There are no new sources, and the lines do not glide.

Every line has the same lateral slope $s$, which is the sideways shift of its surface point per unit thickness grown. The shift is along one of four azimuths 90° apart, all equally likely and independent of the sign of $\mathbf b$. The lines are dilute, $r^2\rho_0\ll1$, and their positions are initially random. The law also treats the survivors as randomly placed at every later thickness. This is an approximation, and its error is examined in the worked example.

## First derivation: counting encounters

**The swept strip.** Growth moves the surface point of an inclined line sideways. Take the frame that moves with one $+\mathbf b$ line. In this frame a $-\mathbf b$ line moves a distance $w\,dh$ while the film grows by $dh$, where $w$ is the magnitude of the difference of the two lateral slopes. Equivalently, a disc of radius $r$ around the first line moves by $w\,dh$ past the second. The area newly covered by a disc in such a shift is its width times the shift, $2rw\,dh$.

If the $-\mathbf b$ lines are distributed at random around the $+\mathbf b$ line, with density $\rho_-$, the expected number of new encounters is $2ru\rho_-\,dh$, where $u$ is the mean of $w$ over the directions of both lines. There are $\rho_+$ lines of the first kind per unit area, so

$$
\text{encounters per area and thickness}=2ru\,\rho_+\rho_- .
$$

**The mean relative slope.** For a given line, a quarter of the others have the same azimuth, and $w=0$. Half are at right angles, and $w=\sqrt2\,s$. The last quarter run the opposite way, and $w=2s$. Hence

$$
u=\frac{0+\sqrt2\,s+\sqrt2\,s+2s}{4}=\frac{1+\sqrt2}{2}\,s\approx1.207\,s .
$$

This mean is the same for a line of any of the four azimuths. All four groups therefore lose the same fraction of their lines, the azimuths stay equally populated, and $u$ stays constant. If the slopes differed from line to line, the groups with the larger mean relative slope would be lost faster, and $u$ would drift with thickness. If all lines were vertical, or all parallel, $u$ would be zero and the density would not fall at all.

**The rate equation.** Each encounter removes one line of each sign, that is, two lines. With $\rho_+=\rho_-=\rho/2$,

$$
\frac{d\rho}{dh}=-2\cdot2ru\cdot\frac{\rho}{2}\cdot\frac{\rho}{2}=-ru\,\rho^2 .
$$

One factor of 2 comes from the width of the strip and one from the two lines lost; together they cancel the two halves. So

$$
\frac{d\rho}{dh}=-K\rho^2,\qquad K=ru .
$$

Since $u$ is a ratio of lengths, $K$ is a length.

**Integration.** Divide by $-\rho^2$ and use $d(1/\rho)/dh=-\rho^{-2}\,d\rho/dh$:

$$
\frac{d}{dh}\frac1\rho=K\quad\Rightarrow\quad\frac1\rho=\frac1{\rho_0}+Kh .
$$

Taking the reciprocal, and multiplying numerator and denominator by $\rho_0$, gives the stated law. The quantity $1/\rho$ is the surface area per dislocation. It grows by the same amount $K\,dh$ in every layer, whatever its present value. The initial density survives as the constant $1/\rho_0$, which is never erased but is eventually outweighed by $Kh$.

**The distance from the limit.** Measured relative to $1/(Kh)$, the shortfall is

$$
\frac{1/(Kh)-\rho}{1/(Kh)}=1-Kh\rho=1-\frac{K\rho_0h}{1+K\rho_0h}=\frac1{1+K\rho_0h}.
$$

Within this rate law, the density approaches the limit from below. It is 10% below when $K\rho_0h=9$, that is, at $h=9/(K\rho_0)$. The limiting density of the law does not depend on $\rho_0$, but the thickness needed to come near it does, and it is larger for the cleaner start. In the opposite regime, $K\rho_0h\ll1$, expansion of the law gives $\rho\approx\rho_0(1-K\rho_0h)$. The film then still has nearly its initial density, and $1/(Kh)$ lies far above it.

The same law gives the price of an improvement. To halve a present density $\rho$, the reciprocal must rise from $1/\rho$ to $2/\rho$, which takes an extra thickness $1/(K\rho)$. Each further halving takes twice as much growth as the one before.

## Second derivation: scaling and renewal

The second route writes down no rate equation for the growing film. It asks what form the answer can have, and then requires that a film which has already grown can be treated as a new start.

**Scaling.** For the given set of azimuths, the surviving fraction $\rho/\rho_0$ can depend on $\rho_0$, $r$, $s$ and $h$. Lateral lengths and thicknesses may be measured in separate units, because the slope $s$ converts one into the other. The thickness can then enter only through the lateral length $sh$. From $\rho_0$, $r$ and $sh$ two independent dimensionless numbers can be formed, for instance $\rho_0rsh$ and $r^2\rho_0$.

In the dilute case the second number is small. Assume that the surviving fraction has a finite limit when $r^2\rho_0\to0$ at fixed $\rho_0rsh$. Since $u$ is a fixed multiple of $s$, this limit can be written with $K=ru$ as

$$
\rho(h)=\rho_0\,g(x),\qquad x=K\rho_0h,\qquad g(0)=1,
$$

where $g$ is a function still to be found.

**Renewal.** Stop at thickness $h_1$, where the density is $\rho_1=\rho_0g(x)$ with $x=K\rho_0h_1$. Assume that the survivors are statistically like a fresh random population of density $\rho_1$, with the same shares of signs and azimuths. Growth by a further $h_2$ then multiplies the density by $g(K\rho_1h_2)$. With $y=K\rho_0h_2$, the argument is $K\rho_1h_2=g(x)\,y$. The same final density is also $\rho_0\,g(x+y)$, because the total thickness is $h_1+h_2$. Therefore

$$
g(x+y)=g(x)\,g\big(g(x)\,y\big).
$$

**Solution.** Differentiate with respect to $y$. On the right the chain rule brings out a second factor $g(x)$:

$$
g'(x+y)=g(x)\cdot g(x)\cdot g'\big(g(x)\,y\big).
$$

At $y=0$ this becomes

$$
g'(x)=g'(0)\,g(x)^2 .
$$

The square has appeared without any count of pairs at thickness $h$. One factor $g$ is the number of lines left to lose, and the other is the slowing of the process in a thinner population.

The constant $g'(0)$ needs the loss in the first thin layer alone. There the positions are random by assumption, and the strip count gives a loss $ru\rho_0^2h=K\rho_0^2h$ per unit area. Thus $g\approx1-K\rho_0h=1-x$, and $g'(0)=-1$. Then $d(1/g)/dx=-g'/g^2=1$, and with $g(0)=1$

$$
g(x)=\frac1{1+x},\qquad \rho=\frac{\rho_0}{1+K\rho_0h}.
$$

Insertion confirms that this function satisfies the renewal condition for all $x$ and $y$:

$$
\frac{1}{1+x}\cdot\frac{1}{1+y/(1+x)}=\frac1{1+x+y}.
$$

**What the independence rests on.** Suppose that some other process had the scaling variable $x=c\rho_0^mh$, with constants $c>0$ and $m>0$. The same argument then has $g(x)^m y$ inside the last function, and gives $g'=-a\,g^{m+1}$ with $a=-g'(0)>0$. Since $d(g^{-m})/dx=-m\,g^{-m-1}g'=ma$, we have $g^{-m}=1+max$, and

$$
\rho=\rho_0\,(1+mac\rho_0^mh)^{-1/m}\to(mach)^{-1/m}.
$$

The initial density drops out for every positive $m$. Loss of memory therefore requires that each line be removed faster in a denser population; the particular power $1/h$ requires $m=1$, which is the pairwise case. For $m=0$ each line is lost at a rate that does not depend on the others. The equation is then $g'=-ag$, the decay is exponential, and the density stays proportional to $\rho_0$.

## What each derivation assumes

The first derivation assumes at every thickness that opposite lines are placed at random with respect to each other, so that the encounter rate is a product of densities. It also needs a constant $u$. In return it keeps the two signs apart, and so can be extended to unequal populations.

The second needs the strip count at the start alone. In its place it assumes that one number, the density, describes the survivors completely, and that the dilute limit exists. These are not weaker demands. Correlations built up by earlier annihilation would spoil both the product of densities and the renewal. A drift of the azimuths or slopes would change $K$ in the first argument and the function $g$ in the second.

Diluteness keeps the reaction distance small against the spacing of the lines, but it does not by itself secure these assumptions. At the initial density a line shifts sideways by about $s/(K\rho_0)$ before it reacts, while the typical spacing of lines is $\rho_0^{-1/2}$. The ratio of these lengths is $(s/u)/(r\sqrt{\rho_0})$, which is large when $r^2\rho_0$ is small. A line then passes several others before it meets its partner, but correlations between the survivors remain. In the four-azimuth model they hardly weaken with dilution: at the same $K\rho_0h\approx12$, simulated lines of the kind described in the worked example lie about 7% above the law for $r^2\rho_0=0.0125$ and about 8% above it for $r^2\rho_0=0.05$. Over this range the error of the law follows $K\rho_0h$ rather than $r^2\rho_0$.

**Unequal signs.** The two derivations part company when the signs are not balanced. Let $D=|\rho_+-\rho_-|$. Each annihilation removes one line of each sign, so $D$ is conserved. From $4\rho_+\rho_-=(\rho_++\rho_-)^2-(\rho_+-\rho_-)^2$, the loss $4ru\rho_+\rho_-$ becomes

$$
\frac{d\rho}{dh}=-K(\rho^2-D^2).
$$

Set $\rho=D\coth\theta$. Then $d\rho/dh=-D\,(d\theta/dh)/\sinh^2\theta$, while $\rho^2-D^2=D^2/\sinh^2\theta$. Hence $d\theta/dh=KD$. The initial value follows from $\tanh\theta_0=D/\rho_0$, so

$$
\rho=D\coth\!\left(KDh+\operatorname{artanh}\frac D{\rho_0}\right).
$$

For $D\ll\rho_0$ and $KDh\ll1$ the argument is small and approximately $D(Kh+1/\rho_0)$. Since $\coth\theta\approx1/\theta$, the balanced law returns. For $KDh\gg1$ the density stops falling at $D$. If $D$ is a fixed fraction of $\rho_0$, so is the plateau, and the initial density is remembered after all.

In the second derivation the failure shows up as a failure of renewal. The relative imbalance $D/\rho$ grows as $\rho$ falls, so the survivors are not a thinner copy of the initial population.

## A worked example

Take $r=50$ nm and lines along $\langle011\rangle$ in a (001) film. These are inclined at 45°, so $s=1$. Then $K=50\ \text{nm}\times1.207=60.4$ nm, or $6.04\times10^{-6}$ cm. Two films start with $5\times10^8$ and $2\times10^9$ cm⁻², and all else is held fixed.

At $h=10$ µm $=10^{-3}$ cm, $Kh=6.04\times10^{-9}$ cm². The reciprocal initial densities are $2.0\times10^{-9}$ and $0.5\times10^{-9}$ cm². Therefore

$$
\rho=\frac{1}{(2.0+6.04)\times10^{-9}}=1.24\times10^8\ \text{cm}^{-2}
$$

for the cleaner start, and

$$
\rho=\frac{1}{(0.5+6.04)\times10^{-9}}=1.53\times10^8\ \text{cm}^{-2}
$$

for the denser one. The limit is $1.66\times10^8$ cm⁻², and the two densities lie 25% and 8% below it. By the rate law, a shortfall of 10% is reached at 30 µm for the cleaner start and at 7.5 µm for the denser one. At 1 µm the shortfalls are 77% and 45%, and the limit is of no use as an estimate for either film.

The assumption of random positions was tested by following individual straight lines in a periodic square of side 20 µm and removing opposite pairs when they came within $r$. Pairs already that close at the start were removed at once, which took about 2% of the lines at the lower initial density and 7% at the higher. There were four runs for the lower initial density and two for the higher. With the lines left in place after contact, the number of encounters was 0.996 and 1.003 times the strip formula. With removal, the density at 10 µm was 1.00 times the law for the cleaner start and 1.10 times for the denser one.

The 10% excess is not merely scatter. In thirty further runs of the same model the mean excess of the denser film is 8% at 10 µm, and in three runs continued to 30 µm it is about 15% there. The cleaner film shows the same effect later, with an excess of 5% at 30 µm. For the denser film at 10 µm, the excess disappears to within the scatter of one or two percent when the survivors are given fresh random positions and azimuths after every micrometre, provided that opposite lines which happen to be placed within $r$ of each other are not removed at once. Its cause is therefore the correlations between survivors, which both derivations neglect.

The rate law is thus a good estimate over this range, but not an exact limit. The simulated density of the denser film reaches $1/(Kh)$ near 10 µm and is some 10 to 12% above it at 30 µm. At 10 µm the simulated ratio of the two densities is about 1.3 instead of 1.23, still far below the initial 4.

A sign imbalance of 10% of $\rho_0$ matters more. At 10 µm it raises the cleaner film to $1.31\times10^8$ cm⁻², by 5%, and the denser film to $2.32\times10^8$ cm⁻², by about 50%. The latter is already above $1/(Kh)$ and close to its plateau of $2\times10^8$ cm⁻². For balanced signs, the numerical output also gives the densities at 1 and 3 µm.

## Beside a real film

The example is set in the regime of relaxed InAs on GaAs(001), with a misfit of roughly 7%. The radius and the initial densities are rough typical values, and 10 µm is thick for a buffer layer. One assumption that real films of this kind plainly break is that of a single pair of Burgers vectors. There are twelve vectors of type $\tfrac a2\langle110\rangle$. For a given one, one of the twelve is opposite and annihilates it, and four give a sum of the same type, so that two lines fuse into one. All pairs together meet at the rate $ru\rho^2$, which is $2ru$ times the number of pairs, $\rho^2/2$. Two lines are lost per annihilation and one per fusion, hence

$$
K=ru\left(2\cdot\tfrac1{12}+\tfrac4{12}\right)=\tfrac12ru=30\ \text{nm},
$$

if all vectors are equally common, all reactions share the same $r$, and the directions remain random. For eight of the twelve vectors, only three of the four line directions share a {111} glide plane with $\mathbf b$; leaving out the fourth lowers this $K$ by about 2%. The common $r$ is a simplification too: the elastic force between two inclined lines depends on their directions and Burgers vectors, and is not attractive in every case. The densities at 10 µm rise to $2.0\times10^8$ and $2.8\times10^8$ cm⁻², by factors of 1.6 and 1.9.

Glide can work the other way, because it gives the threads further chances to meet. Cooling by 450 K with an expansion difference of about $10^{-6}$ K⁻¹ produces a strain $\varepsilon=4.5\times10^{-4}$. To relax it in both in-plane directions takes a length $2\varepsilon/b_e$ of misfit dislocation per unit area, where $b_e=0.214$ nm is the in-plane edge component of the Burgers vector. If the existing threads supply all of it, they glide on average by $2\varepsilon/(\rho b_e)$, about 3 µm, or some 30% of their sideways path during growth. Threads whose Burgers vector lies in the film plane relieve no misfit by gliding, so the others must glide further than this average. These figures use the densities of the two-vector model; with those for $K=30$ nm the average path is about 1.5 to 2 µm. It is shorter if the strain does not relax fully. The rate law for growth cannot turn this path into a fall in density. Growth brings lines together only at the surface, whereas glide moves whole threads, which can also cross deeper in the film. In addition, threads with opposite Burgers vectors on parallel glide planes move in opposite directions under the same stress, so their relative motion differs from that during growth.

In the model without glide, thicker growth thus keeps lowering the density under definite conditions: the lines must be inclined in different directions, the Burgers vectors must be balanced, and no new threads may enter. Even then, by the rate law of the two-vector model, halving the $1.53\times10^8$ cm⁻² of the denser film would take a further $1/(K\rho)\approx11$ µm.

## Numbers as computed

```
annihilation radius r = 50 nm, lateral slope s = 1.0
mean relative slope u = 1.2071
annihilation coefficient K = 60.36 nm = 6.036e-06 cm
rho0 = 5.0e+08 cm^-2: 1/(K rho0) = 3.314 um, within 10% of limit from h = 29.82 um
rho0 = 2.0e+09 cm^-2: 1/(K rho0) = 0.828 um, within 10% of limit from h = 7.46 um
h = 1 um: limit 1/(K h) = 1.657e+09 cm^-2
   rho0 = 5.0e+08: rho = 3.841e+08 cm^-2, K rho0 h = 0.302, shortfall = 76.8 %
   rho0 = 2.0e+09: rho = 9.062e+08 cm^-2, K rho0 h = 1.207, shortfall = 45.3 %
h = 3 um: limit 1/(K h) = 5.523e+08 cm^-2
   rho0 = 5.0e+08: rho = 2.624e+08 cm^-2, K rho0 h = 0.905, shortfall = 52.5 %
   rho0 = 2.0e+09: rho = 4.328e+08 cm^-2, K rho0 h = 3.621, shortfall = 21.6 %
h = 10 um: limit 1/(K h) = 1.657e+08 cm^-2
   rho0 = 5.0e+08: rho = 1.244e+08 cm^-2, K rho0 h = 3.018, shortfall = 24.9 %
   rho0 = 2.0e+09: rho = 1.530e+08 cm^-2, K rho0 h = 12.071, shortfall = 7.7 %
ratio of the two densities: start 4.00, at 10 um 1.230
simulation, rho0 = 5.0e+08 cm^-2, 4 runs: encounters counted/strip formula = 0.996
   h = 3 um: simulated rho = 2.559e+08 cm^-2, simulated/formula = 0.975
   h = 10 um: simulated rho = 1.247e+08 cm^-2, simulated/formula = 1.002
simulation, rho0 = 2.0e+09 cm^-2, 2 runs: encounters counted/strip formula = 1.003
   h = 3 um: simulated rho = 4.388e+08 cm^-2, simulated/formula = 1.014
   h = 10 um: simulated rho = 1.680e+08 cm^-2, simulated/formula = 1.098
simulated ratio of the two densities at 10 um = 1.347
diluteness r^2 rho0 = 0.0125, 0.0500
sign imbalance D = 10 % of rho0:
   rho0 = 5.0e+08: rho(10 um) = 1.310e+08 cm^-2, final plateau = 5.0e+07 cm^-2
   rho0 = 2.0e+09: rho(10 um) = 2.316e+08 cm^-2, final plateau = 2.0e+08 cm^-2
12 Burgers vectors: annihilating pairs 0.0833, fusing pairs 0.3333, K = 30.18 nm
   rho0 = 5.0e+08: rho(10 um) = 1.993e+08 cm^-2
   rho0 = 2.0e+09: rho(10 um) = 2.843e+08 cm^-2
cooling by 450 K, expansion difference 1e-06 per K: strain 4.5e-04
lattice constant 0.606 nm, in-plane edge component 0.214 nm
   rho0 = 5.0e+08: glide per thread up to 3.38 um, 34 % of growth path
   rho0 = 2.0e+09: glide per thread up to 2.75 um, 27 % of growth path
```
